**Surface charge of an oxide with doubly charged vacancies and mobile electrons**

The program tests \(\sigma(u_0)=\frac{\varepsilon kT}{\sqrt3e\lambda}(1-e^{-u_0})\sqrt{1+2e^{u_0}}\) and the ratio \(R=|\sigma(-U)|/\sigma(U)\). Here \(u_0=e\phi_0/kT\) is the reduced surface potential, \(U\) its magnitude, \(\varepsilon\) the permittivity, \(c_0\) the bulk vacancy density and \(\lambda=\sqrt{\varepsilon kT/(6e^2c_0)}\) the Debye length. It asserts that the closed form agrees with the integrated space charge of numerically solved profiles at six potentials of both signs; the largest relative difference is \(5\times10^{-9}\). It also asserts the symbolic first integral, the decay length, the small- and large-\(U\) limits of \(R\), and two controls: \(R=1\) for mobile singly charged vacancies and \(R<1\) for frozen double donors. At ±0.10 V and 600 K the output gives 1.26 and −2.57 µC/cm², so \(R=2.04\), against 0.52 with frozen vacancies. Further lines size neglected effects: electron binding of 0.3 eV lowers \(R\) to about 1.6, and a local estimate of Coulomb correlations raises it to about 2.3.

## Program and output

```python
"""
Result under test: surface charge of an oxide with mobile doubly charged
vacancies (bulk density c0) and mobile electrons (bulk density 2*c0):
  sigma(u0) = eps*kT/(sqrt(3)*e*lam) * (1-exp(-u0)) * sqrt(1+2*exp(u0))
  |sigma(-U)|/sigma(U) = sqrt((exp(2U)+2*exp(U))/(1+2*exp(U)))
u = e*phi/kT is the reduced potential (zero in the neutral bulk), eps the
permittivity, lam = sqrt(eps*kT/(6*e^2*c0)) the Debye length. sigma is the
charge on the electrode side; the oxide carries -sigma. SI units inside.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_bvp, simpson
from scipy.optimize import brentq

e, kB, eps0 = const.e, const.k, const.epsilon_0

# Rough typical inputs
eps_r = 100.0
temperature = 600.0
c0 = 1e24
film = 100e-9
phi_surface = 0.10
mass_ratio = 3.0            # density-of-states mass / electron mass
oxygen_sites = 6e28
closest_approach = 0.4e-9
breakdown_field = 1e8       # V/m
diffusion_prefactor = 1e-7  # m^2/s
migration_energy = 1.0      # eV

kT = kB * temperature
eps = eps_r * eps0
U = e * phi_surface / kT
lam = np.sqrt(eps * kT / (6 * e**2 * c0))
to_uC = 100.0               # C/m^2 to uC/cm^2


def closed_charge(u0, permittivity=eps):
    length = np.sqrt(permittivity * kT / (6 * e**2 * c0))
    scale = permittivity * kT / (np.sqrt(3) * e * length)
    return scale * (1 - np.exp(-u0)) * np.sqrt(1 + 2 * np.exp(u0))


def closed_ratio(v):
    return np.sqrt((np.exp(2*v) + 2*np.exp(v)) / (1 + 2*np.exp(v)))


# Each density function returns minus the charge density divided by e
def ideal(u):
    return 2 * c0 * np.exp(u) - 2 * c0 * np.exp(-2 * u)


def single_charge(u):
    return c0 * np.exp(u) - c0 * np.exp(-u)


def frozen(u):
    return 2 * c0 * np.exp(u) - 2 * c0


def solve_profile(density, u0):
    """Second-order Poisson problem; depth is measured in units of lam."""
    factor = lam**2 * e**2 / (eps * kT)
    mesh = 20 * np.linspace(0, 1, 400)**2
    guess = np.vstack([u0 * np.exp(-mesh), -u0 * np.exp(-mesh)])
    result = solve_bvp(lambda x, y: np.vstack([y[1], factor*density(y[0])]),
                       lambda a, b: np.array([a[0] - u0, b[0]]),
                       mesh, guess, tol=1e-7, max_nodes=20000)
    assert result.success, result.message
    depth = 20 * np.linspace(0, 1, 10001)**2
    u = result.sol(depth)[0]
    charge = e * lam * simpson(density(u), x=depth)
    return charge, depth, u, result


nodes, weights = np.polynomial.legendre.leggauss(60)


def energy_charge(density, u0):
    """Charge from the once-integrated equation for any local density."""
    u = 0.5 * u0 * (nodes + 1)
    integral = 0.5 * u0 * np.sum(weights * density(u))
    return np.sign(u0) * np.sqrt(2 * eps * kT * integral)


def energy_ratio(density, v):
    return -energy_charge(density, -v) / energy_charge(density, v)


# Symbolic test: the slope squared must reproduce the second derivative
w = sp.symbols('w', positive=True)      # w = exp(u), d/du = w d/dw
slope_squared = (1 - 1/w)**2 * (1 + 2*w) / 3
assert sp.simplify(w*sp.diff(slope_squared, w)/2 - (w - w**-2)/3) == 0

# Closed form against the space charge of the numerical profile
worst = 0.0
for u_test in (-3.0, -U, -0.5, 0.5, U, 3.0):
    numeric = solve_profile(ideal, u_test)[0]
    worst = max(worst, abs(numeric / closed_charge(u_test) - 1))
assert worst < 1e-4, worst

charge_minus, depth, u_minus, solution = solve_profile(ideal, -U)
charge_plus = solve_profile(ideal, U)[0]
numeric_ratio = -charge_minus / charge_plus
assert abs(numeric_ratio / closed_ratio(U) - 1) < 1e-4

# Far from the surface the potential falls to 1/e in one Debye length
decay = solution.sol(7.0)[0] / solution.sol(6.0)[0]
assert abs(decay * np.e - 1) < 5e-3, decay

# Limits and sign of the asymmetry, from integrated densities
small, large = 0.01, 12.0
small_slope = (energy_ratio(ideal, small) - 1) / small
large_quotient = energy_ratio(ideal, large)/(np.exp(large/2)/np.sqrt(2))
assert abs(small_slope - 1/3) < 1e-3
assert abs(large_quotient - 1) < 1e-4
assert all(energy_ratio(ideal, v) > 1 for v in (0.05, 0.5, 2.0, 6.0))

# Controls that isolate the cause, from numerical profiles
single_ratio = (-solve_profile(single_charge, -U)[0]
                / solve_profile(single_charge, U)[0])
frozen_minus = solve_profile(frozen, -U)[0]
frozen_plus = solve_profile(frozen, U)[0]
frozen_ratio = -frozen_minus / frozen_plus
assert abs(single_ratio - 1) < 1e-4
assert frozen_ratio < 1
assert abs(frozen_ratio / energy_ratio(frozen, U) - 1) < 1e-4


# Neglected effects, as modified local densities
def band_density(mass):
    return 2 * (mass * const.m_e * kT / (2*np.pi*const.hbar**2))**1.5


s_nodes, s_weights = np.polynomial.legendre.leggauss(100)
s_nodes, s_weights = 4 * (s_nodes + 1), 4 * s_weights


def fermi_half(eta):
    eta = np.atleast_1d(eta)[:, None]
    f = s_nodes**2 / (1 + np.exp(s_nodes**2 - eta))
    return 4 / np.sqrt(np.pi) * (f @ s_weights)


assert abs(fermi_half(-12.0)[0] / np.exp(-12.0) - 1) < 1e-4


def degenerate(mass):
    Nc = band_density(mass)
    eta0 = brentq(lambda x: Nc*fermi_half(x)[0]/(2*c0) - 1, -15, 5)
    return lambda u: Nc*fermi_half(eta0 + u) - 2*c0*np.exp(-2*u)


def crowded(capacity):
    f0 = c0 / capacity

    def density(u):
        b = np.exp(-2 * u)
        return 2*c0*np.exp(u) - 2*c0*b/(1 - f0 + f0*b)
    return density


def binding(energy_eV):
    """Total vacancy density c0, shared by charge states +2 and +1."""
    beta = 2 * np.exp(energy_eV*e/kT) / band_density(mass_ratio)
    n = c0 * brentq(lambda y: y - (2 + beta*c0*y)/(1 + beta*c0*y), 0.5, 2.5)
    c2 = c0 / (1 + beta * n)
    c1 = c0 - c2
    return (lambda u: n*np.exp(u) - c1*np.exp(-u) - 2*c2*np.exp(-2*u),
            c1 / c0)


bjerrum = e**2 / (4 * np.pi * eps * kT)


def correlation_energy(c, n):
    """Energy gain per unit charge number squared, in kT."""
    kappa = np.sqrt(4 * np.pi * bjerrum * (4*c + n))
    return 0.5 * bjerrum * kappa / (1 + kappa * closest_approach)


def correlated(u):
    h0 = correlation_energy(c0, 2 * c0)
    h = h0 + 0 * u
    for _ in range(300):
        c = c0 * np.exp(-2*u + 4*(h - h0))
        n = 2 * c0 * np.exp(u + h - h0)
        h_new = correlation_energy(c, n)
        change = np.max(np.abs(h_new - h))
        h = h_new
    assert change < 1e-10
    return n - 2 * c


def report(label, density):
    plus, minus = energy_charge(density, U), energy_charge(density, -U)
    dp = 100 * (plus / closed_charge(U) - 1)
    dm = 100 * (minus / closed_charge(-U) - 1)
    print(f"{label}: + {dp:.2f} %, - {dm:.2f} %, R {-minus/plus:.3f}")


print("INPUTS (rough typical values)")
print(f"relative permittivity: {eps_r:.0f}")
print(f"temperature: {temperature:.0f} K")
print(f"bulk vacancy density c0: {c0*1e-6:.1e} cm^-3")
print(f"bulk electron density: {2*c0*1e-6:.1e} cm^-3")
print(f"film thickness: {film*1e9:.0f} nm")
print(f"surface potentials: +/- {phi_surface:.2f} V")
print("RESULTS (R = |charge at -| / charge at +)")
print(f"thermal voltage kT/e: {kT/e:.5f} V")
print(f"reduced potential U: {U:.4f}")
print(f"Debye length: {lam*1e9:.3f} nm; film/Debye: {film/lam:.1f}")
prefactor = eps * kT / (np.sqrt(3) * e * lam)
print(f"charge prefactor: {prefactor*to_uC:.4f} uC/cm2")
for name, v in (("+", U), ("-", -U)):
    bracket = 2*np.exp(v) + np.exp(-2*v) - 3
    print(f"{name} bracket 2e^u+e^-2u-3: {bracket:.3f}")
    print(f"{name} surface charge: {closed_charge(v)*to_uC:.3f} uC/cm2")
    print(f"{name} surface field: {closed_charge(v)/eps*1e-8:.3f} MV/cm")
    print(f"{name} surface electrons: {2*c0*np.exp(v)*1e-6:.2e} cm^-3")
    print(f"{name} surface vacancies: {c0*np.exp(-2*v)*1e-6:.2e} cm^-3")
print(f"ratio R, closed form: {closed_ratio(U):.4f}")
print(f"ratio R, numerical profiles: {numeric_ratio:.4f}")
print(f"largest charge error, six potentials: {worst:.1e}")
for volts in (0.025, 0.05):
    print(f"R at +/- {volts:.3f} V: {closed_ratio(e*volts/kT):.4f}")
print(f"small-U slope of R: {small_slope:.4f}")
print(f"R / large-U law at U = {large:.0f}: {large_quotient:.6f}")
print("CONTROLS")
print(f"R, mobile single charges: {single_ratio:.4f}")
print(f"frozen vacancies, + charge: {frozen_plus*to_uC:.3f} uC/cm2")
print(f"frozen vacancies, - charge: {frozen_minus*to_uC:.3f} uC/cm2")
print(f"R, frozen vacancies: {frozen_ratio:.4f}")
print("NEGLECTED EFFECTS (change of charge magnitude at + and -)")
for mass in (1.0, mass_ratio):
    report(f"degeneracy, mass {mass:.0f} m_e", degenerate(mass))
for share in (1.0, 0.01):
    cap = share * oxygen_sites
    report(f"crowding, capacity {cap*1e-6:.0e} cm^-3", crowded(cap))
bound_ratios = []
for energy in (0.1, 0.3):
    density, share = binding(energy)
    bound_ratios.append(energy_ratio(density, U))
    report(f"binding {energy:.1f} eV", density)
    print(f"  bulk share of single charges: {100*share:.1f} %")
assert bound_ratios[1] < bound_ratios[0] < closed_ratio(U)
print(f"Bjerrum length e^2/(4 pi eps kT): {bjerrum*1e9:.3f} nm")
print(f"closest approach: {closest_approach*1e9:.1f} nm")
report("correlations", correlated)
for er in (80.0, 150.0):
    factor = closed_charge(U, er * eps0) / closed_charge(U)
    print(f"charge factor, permittivity {er:.0f}: {factor:.3f}")
print(f"rough breakdown field: {breakdown_field*1e-8:.1f} MV/cm")
excess = lam * simpson(c0 * (np.exp(-2*u_minus) - 1), x=depth)
print(f"excess vacancies at -: {excess*1e-4:.2e} cm^-2")
print(f"excess / film content: {excess/(c0*film):.2f}")
print(f"diffusion prefactor: {diffusion_prefactor*1e4:.0e} cm2/s")
print(f"migration energy: {migration_energy:.1f} eV")
for T in (600.0, 300.0):
    D = diffusion_prefactor * np.exp(-migration_energy * e / (kB * T))
    print(f"film diffusion time at {T:.0f} K: {film**2/D:.1e} s")
print("checks complete")
```

It prints:

```
INPUTS (rough typical values)
relative permittivity: 100
temperature: 600 K
bulk vacancy density c0: 1.0e+18 cm^-3
bulk electron density: 2.0e+18 cm^-3
film thickness: 100 nm
surface potentials: +/- 0.10 V
RESULTS (R = |charge at -| / charge at +)
thermal voltage kT/e: 0.05170 V
reduced potential U: 1.9341
Debye length: 6.901 nm; film/Debye: 14.5
charge prefactor: 0.3830 uC/cm2
+ bracket 2e^u+e^-2u-3: 10.856
+ surface charge: 1.262 uC/cm2
+ surface field: 0.143 MV/cm
+ surface electrons: 1.38e+19 cm^-3
+ surface vacancies: 2.09e+16 cm^-3
- bracket 2e^u+e^-2u-3: 45.144
- surface charge: -2.573 uC/cm2
- surface field: -0.291 MV/cm
- surface electrons: 2.89e+17 cm^-3
- surface vacancies: 4.79e+19 cm^-3
ratio R, closed form: 2.0392
ratio R, numerical profiles: 2.0392
largest charge error, six potentials: 5.0e-09
R at +/- 0.025 V: 1.1765
R at +/- 0.050 V: 1.3947
small-U slope of R: 0.3339
R / large-U law at U = 12: 1.000005
CONTROLS
R, mobile single charges: 1.0000
frozen vacancies, + charge: 1.081 uC/cm2
frozen vacancies, - charge: -0.563 uC/cm2
R, frozen vacancies: 0.5203
NEGLECTED EFFECTS (change of charge magnitude at + and -)
degeneracy, mass 1 m_e: + -1.51 %, - -0.01 %, R 2.070
degeneracy, mass 3 m_e: + -0.31 %, - -0.00 %, R 2.045
crowding, capacity 6e+22 cm^-3: + -0.00 %, - -0.02 %, R 2.039
crowding, capacity 6e+20 cm^-3: + -0.00 %, - -1.95 %, R 2.000
binding 0.1 eV: + -1.82 %, - -3.05 %, R 2.014
  bulk share of single charges: 6.8 %
binding 0.3 eV: + -20.86 %, - -38.48 %, R 1.585
  bulk share of single charges: 70.0 %
Bjerrum length e^2/(4 pi eps kT): 0.279 nm
closest approach: 0.4 nm
correlations: + 0.18 %, - 10.83 %, R 2.256
charge factor, permittivity 80: 0.894
charge factor, permittivity 150: 1.225
rough breakdown field: 1.0 MV/cm
excess vacancies at -: 7.32e+12 cm^-2
excess / film content: 0.73
diffusion prefactor: 1e-03 cm2/s
migration energy: 1.0 eV
film diffusion time at 600 K: 2.5e+01 s
film diffusion time at 300 K: 6.3e+09 s
checks complete
```
